# Surface recombination length from dissolution times of buried loop bands: verification in Python

```python
# Result under test: identical loop bands at depth d dissolve in a time
#     t(d) = A * (d + L_s + Lam),
# so a straight line through t(d) meets t = 0 at d = -(L_s + Lam).
# L_s : surface recombination length D/k (D diffusivity, k surface rate)
# Lam : mean exchange length of the band of discrete loops
# A   : integral of dN / (DC* (S-1)), N = interstitials per area in the band
# S   : interstitial concentration in equilibrium with a loop, over C*
# Internal units: nm, s, eV, K. Model parameters are rough silicon values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import ellipk, j0, j1
from scipy.stats import norm

K_B = const.physical_constants["Boltzmann constant in eV/K"][0]
LATTICE = const.physical_constants["lattice parameter of silicon"][0] * 1e9
TEMP = 1000.0 + const.zero_Celsius
ATOMS_AREA = 8 / (np.sqrt(3) * LATTICE**2)   # atoms per area of a {111} loop
DC_EQ = 4e6 * 1e-7            # D times C*, 1/(nm s)
D_INT = 5e-6 * 1e14           # interstitial diffusivity, nm^2/s
E_TRANSPORT = 5.0             # activation energy of D C*, eV
FAULT = 0.4                   # stacking fault energy, eV/nm^2
LINE = 4.0                    # line energy prefactor, eV/nm
CORE = 0.3                    # core radius, nm
R_START = 10.0                # initial loop radius, nm
DENSITY = 5e10 * 1e-14        # loops per nm^2
L_SURF = 100.0                # recombination length hidden in the data, nm
LEFT = 0.01                   # remaining fraction that counts as dissolved
depths = np.array([50.0, 100.0, 150.0, 200.0, 250.0])
cell = 1 / np.sqrt(np.pi * DENSITY)


def loop_energy(radius):
    return (FAULT + LINE / radius * np.log(8 * radius / CORE)) / ATOMS_AREA


def saturation(radius, temp=TEMP):
    return np.exp(loop_energy(radius) / (K_B * temp))


def band_length(radius):
    return 1 / (8 * DENSITY * radius) - cell / 2


def line_parameters(left=LEFT, temp=TEMP):
    """Slope A (s/nm) and mean band length Lam (nm), by quadrature in R^2."""
    low, high = left * R_START**2, R_START**2
    weight = lambda q: 1 / (saturation(np.sqrt(q), temp) - 1)
    total = quad(weight, low, high, epsabs=1e-11, epsrel=1e-10)[0]
    moment = quad(lambda q: weight(q) * band_length(np.sqrt(q)),
                  low, high, epsabs=1e-10, epsrel=1e-10)[0]
    rate = DC_EQ * np.exp(-E_TRANSPORT / K_B * (1 / temp - 1 / TEMP))
    return np.pi * DENSITY * ATOMS_AREA * total / rate, moment / total


def intercept_length(times):
    slope, offset = np.polyfit(depths, times, 1)
    return offset / slope


# --- Disc law: this flux density gives a constant potential 1/(8 R D) ---
for r in (0.0, 0.3, 0.8):
    def ring(theta):
        s = np.sin(theta)
        if r == 0.0:
            return np.pi / 2
        return s * ellipk(4 * r * s / (r + s)**2) / (r + s)
    split = np.arcsin(r)
    value = quad(ring, split, np.pi / 2, limit=200)[0]
    if r > 0:
        value += quad(ring, 0, split, limit=200)[0]
    assert abs(value / (2 * np.pi**2) - 0.125) < 1e-5

# --- Band length from the Bessel modes of a cylindrical unit cell ---
beta = (np.arange(1, 20001) + 0.25) * np.pi
zeros = beta - 3 / (8 * beta)
for _ in range(4):
    zeros = zeros - j1(zeros) / (j0(zeros) - j1(zeros) / zeros)


def band_length_modes(radius):
    wave = zeros / cell
    shape = np.sin(wave * radius) / (wave * radius)
    return 0.5 * np.sum(shape**2 / (wave * j0(zeros)**2))


for radius in (1.0, 3.0, 6.0, 10.0):
    assert abs(band_length_modes(radius) - band_length(radius)) < 0.06 * cell

slope_A, mean_band = line_parameters()
nodes, weights = np.polynomial.legendre.leggauss(40)
low_q, high_q = LEFT * R_START**2, R_START**2
radii = np.sqrt(0.5 * (high_q - low_q) * nodes + 0.5 * (high_q + low_q))
weights = weights / (saturation(radii) - 1)
mean_band_modes = (np.sum(weights * [band_length_modes(r) for r in radii])
                   / np.sum(weights))
assert abs(mean_band_modes - mean_band) < 2.0


# --- Time-dependent diffusion with storage, surface reaction and loops ---
def simulate(depth, cells=30):
    h = depth / cells

    def change(_, y):
        u, radius = y[:-1], np.sqrt(max(y[-1], 0.25))
        flux = np.empty(cells + 1)            # towards the surface, over D C*
        flux[0] = u[0] / (L_SURF + h / 2)
        flux[1:-1] = np.diff(u) / h
        flux[-1] = ((saturation(radius) - 1 - u[-1])
                    / (band_length(radius) + h / 2))
        out = np.empty(cells + 1)
        out[:-1] = D_INT * np.diff(flux) / h
        out[-1] = -DC_EQ * flux[-1] / (np.pi * DENSITY * ATOMS_AREA)
        return out

    def finished(_, y):
        return y[-1] - LEFT * R_START**2
    finished.terminal = True
    start = np.append(np.zeros(cells), R_START**2)
    run = solve_ivp(change, (0, 1e5), start, method="BDF", events=finished,
                    rtol=1e-7, atol=1e-8)
    assert run.status == 1
    return run.t_events[0][0]


simulated = np.array([simulate(d) for d in depths])
predicted = slope_A * (depths + L_SURF + mean_band)
law_error = np.max(np.abs(simulated / predicted - 1))
assert law_error < 3e-4
data = np.round(simulated, 1)
slope_fit, offset_fit = np.polyfit(depths, data, 1)
total_length = offset_fit / slope_fit
recovered = total_length - mean_band
assert abs(recovered - L_SURF) < 0.5

# --- Error propagation, checked by random sampling ---
spread_d = depths - depths.mean()
gain = (1 / len(depths) - data.mean() / slope_fit * spread_d
        / np.sum(spread_d**2)) / slope_fit


def length_error(relative):
    return np.sqrt(np.sum((gain * relative * data)**2))


rng = np.random.default_rng(5)
noisy = data * (1 + 0.005 * rng.standard_normal((20000, len(depths))))
fits = np.polyfit(depths, noisy.T, 1)
assert abs(np.std(fits[1] / fits[0]) / length_error(0.005) - 1) < 0.05
hot_A, hot_band = line_parameters(temp=TEMP + 1)
kelvin_error = 1 - (hot_A * (150 + L_SURF + hot_band)
                    / (slope_A * (150 + L_SURF + mean_band)))


# --- Unequal loops: exchange through a common mean concentration ---
# Coarse estimate: a size class that has shrunk to the cutoff radius is removed,
# and its remaining atoms count as lost. The results for nearly complete loss
# are not converged in the number of classes: more classes lower apparent L_s.
def group_rates(squares, depth, group_density):
    radius = np.sqrt(np.maximum(squares, 0.25))
    sat = saturation(radius)
    emit = 8 * radius * group_density
    hole = 0.5 / np.sqrt(np.pi * group_density * len(squares))
    escape = 1 / (depth + L_SURF - hole)
    mean = (np.sum(emit * sat) + escape) / (np.sum(emit) + escape)
    return -8 * radius * DC_EQ * (sat - mean) / (np.pi * ATOMS_AREA)


def starting_squares(spread, groups=15):
    z = norm.ppf((np.arange(groups) + 0.5) / groups)
    return (R_START * (1 + spread * z))**2


def ripening_time(depth, spread, left):
    squares = starting_squares(spread)
    group_density = DENSITY / len(squares)
    target, now = left * squares.sum(), 0.0

    def enough(_, q):
        return q.sum() - target

    def loop_gone(_, q):
        return q.min() - 1.0
    enough.terminal = loop_gone.terminal = True
    while len(squares) and squares.sum() > target:
        run = solve_ivp(lambda _, q: group_rates(q, depth, group_density),
                        (now, now + 1e5), squares, method="LSODA",
                        events=(enough, loop_gone), rtol=1e-7, atol=1e-8)
        assert run.status == 1
        now, squares = run.t[-1], run.y[:, -1]
        if len(run.t_events[0]):
            return now
        squares = squares[squares > 1.0001]
    return now


half_A, half_band = line_parameters(left=0.5)
half_time = half_A * (150 + L_SURF + half_band)
assert abs(ripening_time(150.0, 0.0, 0.5) / half_time - 1) < 1e-3
mixed = starting_squares(0.3)
inverse = [-1 / group_rates(mixed, d, DENSITY / len(mixed)).sum()
           for d in depths]
initial_length = intercept_length(inverse)
assert abs(initial_length - L_SURF - band_length(R_START)) < 1e-6

ripened = {}
for spread in (0.1, 0.3):
    for left in (LEFT, 0.9):
        times = np.array([ripening_time(d, spread, left) for d in depths])
        lam = line_parameters(left=left)[1]
        ripened[spread, left] = intercept_length(times) - lam


# --- Sink in the bulk, in parallel with the path to the surface ---
def parallel(depth, sink):
    return 1 / (1 / (depth + L_SURF) + 1 / sink)


step, layer_cells, sink_cells, exchange = 20.0, 10, 100, 30.0
size = layer_cells + sink_cells              # the node after the last is zero
matrix = np.zeros((size, size))
for i in range(size):
    matrix[i, i] = 2 / step
    if i > 0:
        matrix[i, i - 1] = -1 / step
    if i < size - 1:
        matrix[i, i + 1] = -1 / step
matrix[0, 0] = 1 / step + 1 / L_SURF
matrix[layer_cells, layer_cells] += 1 / exchange
source = np.zeros(size)
source[layer_cells] = 1 / exchange
field = np.linalg.solve(matrix, source)
emitted = (1 - field[layer_cells]) / exchange
resistance = exchange + parallel(layer_cells * step, sink_cells * step)
assert abs(emitted * resistance - 1) < 1e-9
SINK = 1e4
sink_result = (intercept_length(slope_A * (mean_band + parallel(depths, SINK)))
               - mean_band)

# --- Printed numbers ---
atoms = np.pi * DENSITY * ATOMS_AREA * R_START**2
print(f"Temperature: {TEMP:.2f} K; k_B T: {K_B * TEMP:.4f} eV")
print(f"D C*: {DC_EQ * 1e7:.1e} 1/(cm s); D: {D_INT * 1e-14:.1e} cm2/s")
print(f"Activation energy of D C*: {E_TRANSPORT:.1f} eV")
print(f"Fault energy: {FAULT} eV/nm2; line energy prefactor: {LINE} eV/nm")
print(f"Core radius: {CORE} nm; loop atoms per area: {ATOMS_AREA:.2f} 1/nm2")
print(f"Initial loop radius: {R_START:.1f} nm")
print(f"Loop density: {DENSITY * 1e14:.1e} 1/cm2; cell radius: {cell:.2f} nm")
print(f"Initial band content: {atoms * 1e14:.3e} 1/cm2")
print(f"Remaining fraction at the end: {LEFT}")
for radius in (10.0, 5.0, 1.0):
    print(f"R = {radius:.0f} nm: energy {loop_energy(radius):.3f} eV, "
          f"S {saturation(radius):.2f}, L_b {band_length(radius):.1f} nm")
for d, t in zip(depths, data):
    print(f"Depth {d:.0f} nm: dissolution time {t:.1f} s")
print(f"Largest relative error of the linear law: {law_error:.1e}")
print(f"Mean depth: {depths.mean():.1f} nm; mean time: {data.mean():.2f} s")
print(f"Sum of squared depth deviations: {np.sum(spread_d**2):.0f} nm2")
print(f"Sum of depth times time deviations: {np.sum(spread_d * data):.1f} nm s")
print(f"Fitted slope: {slope_fit:.5f} s/nm; A: {slope_A:.5f} s/nm")
print(f"Fitted time at zero depth: {offset_fit:.2f} s")
print(f"Depth intercept: {-total_length:.2f} nm")
print(f"Mean band length Lam: {mean_band:.2f} nm")
print(f"Lam from the mode sum: {mean_band_modes:.2f} nm")
print(f"Recovered recombination length: {recovered:.2f} nm")
print(f"Recombination length put in: {L_SURF:.2f} nm")
print(f"Surface rate k = D/L_s: {D_INT / recovered * 1e-7:.3f} cm/s")
print(f"Error of L_s for 1 % independent time errors: "
      f"{length_error(0.01):.1f} nm")
print(f"Time change for +1 K at 150 nm: {-100 * kelvin_error:.2f} %")
print(f"Error of L_s for 1 K independent mismatch: "
      f"{length_error(kelvin_error):.1f} nm")
for (spread, left), value in ripened.items():
    print(f"Radius spread {100 * spread:.0f} %, {100 * (1 - left):.0f} % lost: "
          f"apparent L_s (fifteen size classes) {value:.1f} nm")
print(f"Initial-rate intercept length, 30 % spread: {initial_length:.2f} nm")
print(f"Initial-rate L_s, 30 % spread: "
      f"{initial_length - band_length(R_START):.2f} nm")
print(f"Bulk sink {SINK / 1000:.0f} um below band: "
      f"apparent L_s {sink_result:.1f} nm")
print("OK")
```

Printed output:

```
Temperature: 1273.15 K; k_B T: 0.1097 eV
D C*: 4.0e+06 1/(cm s); D: 5.0e-06 cm2/s
Activation energy of D C*: 5.0 eV
Fault energy: 0.4 eV/nm2; line energy prefactor: 4.0 eV/nm
Core radius: 0.3 nm; loop atoms per area: 15.66 1/nm2
Initial loop radius: 10.0 nm
Loop density: 5.0e+10 1/cm2; cell radius: 25.23 nm
Initial band content: 2.460e+14 1/cm2
Remaining fraction at the end: 0.01
R = 10 nm: energy 0.168 eV, S 4.63, L_b 12.4 nm
R = 5 nm: energy 0.276 eV, S 12.32, L_b 37.4 nm
R = 1 nm: energy 0.864 eV, S 2637.65, L_b 237.4 nm
Depth 50 nm: dissolution time 161.8 s
Depth 100 nm: dissolution time 209.1 s
Depth 150 nm: dissolution time 256.4 s
Depth 200 nm: dissolution time 303.8 s
Depth 250 nm: dissolution time 351.1 s
Largest relative error of the linear law: 1.6e-06
Mean depth: 150.0 nm; mean time: 256.44 s
Sum of squared depth deviations: 25000 nm2
Sum of depth times time deviations: 23665.0 nm s
Fitted slope: 0.94660 s/nm; A: 0.94609 s/nm
Fitted time at zero depth: 114.45 s
Depth intercept: -120.91 nm
Mean band length Lam: 21.06 nm
Lam from the mode sum: 20.06 nm
Recovered recombination length: 99.85 nm
Recombination length put in: 100.00 nm
Surface rate k = D/L_s: 0.501 cm/s
Error of L_s for 1 % independent time errors: 4.4 nm
Time change for +1 K at 150 nm: -3.34 %
Error of L_s for 1 K independent mismatch: 14.9 nm
Radius spread 10 %, 99 % lost: apparent L_s (fifteen size classes) 29.3 nm
Radius spread 10 %, 10 % lost: apparent L_s (fifteen size classes) 106.2 nm
Radius spread 30 %, 99 % lost: apparent L_s (fifteen size classes) 48.7 nm
Radius spread 30 %, 10 % lost: apparent L_s (fifteen size classes) 76.7 nm
Initial-rate intercept length, 30 % spread: 112.38 nm
Initial-rate L_s, 30 % spread: 100.00 nm
Bulk sink 10 um below band: apparent L_s 106.8 nm
OK
```
